# Is the vacancy migration barrier the activation energy of self-diffusion?: a numerical check

```python
"""Result under test: for equilibrium vacancy diffusion in an fcc crystal,
Q = -d ln D / d(1/kT) = E_f + E_m, whereas at fixed vacancy concentration
the slope is E_m alone.
E_f: vacancy formation energy; E_m: migration barrier; D: tracer diffusion
coefficient = 2 f c w d^2; f: correlation factor; c: vacancy site fraction;
w: exchange rate with one neighbour; d: neighbour distance.
Energies are in eV and lengths in angstrom unless a name says otherwise.
The crystal is a model with a force-shifted Morse pair potential.
The formation entropy is chosen and the attempt frequency comes from a
one-coordinate cosine well; neither is computed from the crystal's vibrations,
so the absolute values of c, w and D are only illustrative."""
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.optimize import minimize, minimize_scalar

K_B = constants.k / constants.e
WELL_DEPTH, MORSE_RANGE, PAIR_MINIMUM, CUTOFF = 0.25, 1.5, 2.7, 5.0
MASS_U, FORMATION_ENTROPY_K = 60.0, 1.0
T_HOT, T_COLD = 1000.0, 600.0


def morse(r):
    e = np.exp(-MORSE_RANGE * (r - PAIR_MINIMUM))
    return WELL_DEPTH * (e * e - 2 * e), 2 * WELL_DEPTH * MORSE_RANGE * (e - e * e)


V_CUT, SLOPE_CUT = morse(CUTOFF)


def pair_potential(r):
    value, slope = morse(r)
    inside = r < CUTOFF
    value = np.where(inside, value - V_CUT - (r - CUTOFF) * SLOPE_CUT, 0.0)
    return value, np.where(inside, slope - SLOPE_CUT, 0.0)


def bulk_energy_per_atom(d):
    grid = np.array([(i, j, k) for i in range(-5, 6) for j in range(-5, 6)
                     for k in range(-5, 6)
                     if (i + j + k) % 2 == 0 and (i, j, k) != (0, 0, 0)])
    distances = np.linalg.norm(grid, axis=1) * d / np.sqrt(2)
    return 0.5 * pair_potential(distances)[0].sum()


def energy_gradient(positions, box):
    diff = positions[:, None, :] - positions[None, :, :]
    diff -= box * np.round(diff / box)
    r = np.sqrt((diff ** 2).sum(axis=2))
    np.fill_diagonal(r, 2 * CUTOFF)
    value, slope = pair_potential(r)
    gradient = ((slope / r)[:, :, None] * diff).sum(axis=1)
    return 0.5 * value.sum(), gradient


def relax(start, box, inversion=None):
    """Minimize the energy; optionally keep inversion symmetry."""
    scale = 5.0  # shortens the first trial step of the minimizer

    def moved(y):
        u = y.reshape(-1, 3) / scale
        if inversion is not None:
            u = 0.5 * (u - u[inversion])
        return start + u

    def objective(y):
        energy, g = energy_gradient(moved(y), box)
        if inversion is not None:
            g = 0.5 * (g - g[inversion])
        return energy, g.ravel() / scale

    out = minimize(objective, np.zeros(start.size), jac=True, method="L-BFGS-B",
                   options=dict(maxiter=2000, maxfun=3000, ftol=1e-15, gtol=1e-7))
    final = moved(out.x)
    energy, gradient = energy_gradient(final, box)
    assert np.abs(gradient).max() < 1e-4
    return energy, final


def vacancy_and_saddle(cells, d):
    a = d * np.sqrt(2)
    box = cells * a
    basis = np.array([[0, 0, 0], [.5, .5, 0], [.5, 0, .5], [0, .5, .5]])
    corners = np.array([(i, j, k) for i in range(cells)
                        for j in range(cells) for k in range(cells)])
    sites = a * (corners[:, None, :] + basis[None, :, :]).reshape(-1, 3)
    n = len(sites)
    e_bulk = energy_gradient(sites, box)[0]
    start = sites[1:].copy()  # the site at the origin is empty
    unrelaxed = energy_gradient(start, box)[0] - (n - 1) / n * e_bulk
    e_vac, vac = relax(start, box)
    midpoint = 0.5 * sites[1]
    guess = start.copy()
    guess[0] = midpoint
    offset = (2 * midpoint - guess)[:, None, :] - guess[None, :, :]
    offset -= box * np.round(offset / box)
    separation = np.linalg.norm(offset, axis=2)
    inversion = separation.argmin(axis=1)
    assert separation.min(axis=1).max() < 1e-8
    e_saddle, saddle = relax(guess, box, inversion)
    return dict(sites=n, box=box, unrelaxed=unrelaxed, e_vac=e_vac, vac=vac,
                saddle=saddle, formation=e_vac - (n - 1) / n * e_bulk,
                migration=e_saddle - e_vac)


def hessian(positions, box, h=1e-3):
    size = positions.size
    matrix = np.empty((size, size))
    for q in range(size):
        shift = np.zeros(size)
        shift[q] = h
        shift = shift.reshape(-1, 3)
        plus = energy_gradient(positions + shift, box)[1]
        minus = energy_gradient(positions - shift, box)[1]
        matrix[q] = (plus - minus).ravel() / (2 * h)
    return 0.5 * (matrix + matrix.T)


# Total energies: bulk reference, vacancy and saddle.
fit = minimize_scalar(bulk_energy_per_atom, bounds=(2.3, 2.9), method="bounded",
                      options=dict(xatol=1e-10))
d, bulk_atom = fit.x, fit.fun
small, large = vacancy_and_saddle(3, d), vacancy_and_saddle(4, d)
for cell in (small, large):
    assert abs(cell["unrelaxed"] + bulk_atom) < 1e-8
E_f, E_m = large["formation"], large["migration"]
assert E_f > 0 and E_m > 0

# The vacancy is a minimum; the jump midpoint is a first-order saddle.
vac_modes = np.linalg.eigvalsh(hessian(small["vac"], small["box"]))
saddle_modes, vectors = np.linalg.eigh(hessian(small["saddle"], small["box"]))
assert np.sum(vac_modes < -1e-3) == 0
assert np.sum(saddle_modes < -1e-3) == 1
ends = []
for sign in (-1, 1):
    start = small["saddle"] + sign * 0.2 * vectors[:, 0].reshape(-1, 3)
    e_end, end = relax(start, small["box"])
    assert abs(e_end - small["e_vac"]) < 1e-5
    ends.append(end[0] - end[1:].mean(axis=0))
jump_length = np.linalg.norm(ends[1] - ends[0])
assert abs(jump_length / d - 1) < 0.15  # neighbours relax near the vacancy


def tracer_correlation(size):
    """One vacancy in a periodic fcc cell, seen from the tracer atom.
    Rates are in units of w, lengths in half the cubic lattice constant."""
    primitive = np.array([[0, 1, 1], [1, 0, 1], [1, 1, 0]])
    unit = np.eye(3, dtype=int)
    steps = [s * unit[i] for i in range(3) for s in (-1, 1)]
    steps += [unit[i] - unit[j] for i in range(3) for j in range(3) if i != j]

    def index(v):
        i, j, k = (int(q) % size for q in v)
        return (i * size + j) * size + k - 1  # tracer site has index -1

    states = size ** 3 - 1
    generator = np.zeros((states, states))
    no_exchange = np.zeros((states, states))
    drift = np.zeros(states)
    exchanges = []
    for site in np.ndindex(size, size, size):
        s = index(site)
        if s < 0:
            continue
        for step in steps:
            target = index(np.array(site) + step)
            if target >= 0:
                no_exchange[s, target] += 1 / 12
            else:
                target = index(step)
                dx = -float((step @ primitive)[0])
                drift[s] += dx
                exchanges.append((target, dx))
            generator[s, target] += 1
            generator[s, s] -= 1
    memory = np.linalg.solve(-generator + 1 / states, drift)
    diffusion = sum(0.5 * dx * dx + dx * memory[t] for t, dx in exchanges) / states
    next_jump = np.linalg.solve(np.eye(states) - no_exchange, drift / 12)
    target, dx = next((t, x) for t, x in exchanges if x != 0)
    cosine = next_jump[target] / dx
    factor = (1 + cosine) / (1 - cosine)
    # Here d^2 = 2; a neighbour site is vacant with probability 1/states.
    assert np.isclose(diffusion, 2 * factor * 2 / states, rtol=1e-8)
    return factor, cosine


f6, f8 = tracer_correlation(6)[0], tracer_correlation(8)[0]
f10, mean_cosine = tracer_correlation(10)
gradient_f = (f6 - f10) / (1 / 6 ** 3 - 1 / 10 ** 3)
f = f10 - gradient_f / 10 ** 3
assert abs(f + gradient_f / 8 ** 3 - f8) < 3e-4  # higher finite-size terms


def counted_concentration(T, atoms=10 ** 6, most=3000):
    """Vacancy fraction from an explicit sum over vacancy numbers."""
    n = np.arange(1, most + 1)
    log_count = np.cumsum(np.log((atoms + n) / n))
    log_weight = log_count + n * (FORMATION_ENTROPY_K - E_f / (K_B * T))
    top = max(0.0, log_weight.max())
    weight = np.exp(log_weight - top)
    mean = (n * weight).sum() / (np.exp(-top) + weight.sum())
    return mean / (atoms + mean)


mass = MASS_U * constants.atomic_mass
frequency = np.sqrt(E_m * constants.e / (2 * mass)) / (d * constants.angstrom)


def integrated_rate(T):
    """One-way classical flux over a cosine barrier per well population."""
    kT = K_B * T
    well = quad(lambda x: np.exp(-E_m * (1 - np.cos(2 * np.pi * x / d)) / (2 * kT)),
                -d / 2, d / 2, epsabs=1e-12, epsrel=1e-11)[0]
    speed = np.sqrt(constants.k * T / (2 * np.pi * mass))
    return speed * np.exp(-E_m / kT) / (well * constants.angstrom)


def concentration(T):
    return np.exp(FORMATION_ENTROPY_K - E_f / (K_B * T))


def rate(T):
    return frequency * np.exp(-E_m / (K_B * T))


def diffusion_coefficient(T, c):
    return 2 * f * c * rate(T) * d ** 2


for T in (T_COLD, T_HOT):
    assert np.isclose(counted_concentration(T), concentration(T), rtol=1e-5)
    # Anharmonic correction to the well integral is of relative order kT/E_m.
    assert abs(integrated_rate(T) / rate(T) - 1) < K_B * T / (2 * E_m)

# Activation energies from numerical slopes of the underlying sums and integrals.
beta = 1 / (K_B * T_HOT)
betas = beta * np.array([0.99, 1.01])
temperatures = 1 / (K_B * betas)
c_frozen = counted_concentration(T_HOT)
D_equilibrium = [2 * f * d ** 2 * counted_concentration(T) * integrated_rate(T)
                 for T in temperatures]
D_frozen = [2 * f * d ** 2 * c_frozen * integrated_rate(T) for T in temperatures]
Q_equilibrium = -np.diff(np.log(D_equilibrium))[0] / np.diff(betas)[0]
Q_frozen = -np.diff(np.log(D_frozen))[0] / np.diff(betas)[0]
# The anharmonic well changes each slope by a small fraction of kT.
assert abs(Q_equilibrium - (E_f + E_m)) < 0.15 * K_B * T_HOT
assert abs(Q_frozen - E_m) < 0.15 * K_B * T_HOT


def show(label, value, unit="", form=".4f"):
    print(f"{label}: {value:{form}} {unit}".rstrip())


show("Morse well depth", WELL_DEPTH, "eV", ".2f")
show("Morse range parameter", MORSE_RANGE, "1/angstrom", ".2f")
show("Morse pair minimum", PAIR_MINIMUM, "angstrom", ".2f")
show("Potential cutoff", CUTOFF, "angstrom", ".2f")
show("Atomic mass", MASS_U, "u", ".1f")
show("Formation entropy", FORMATION_ENTROPY_K, "k", ".1f")
show("Neighbour distance", d, "angstrom")
show("Bulk energy per atom", bulk_atom, "eV")
show("Unrelaxed formation energy", large["unrelaxed"], "eV")
for cell in (small, large):
    show(f"Formation energy, {cell['sites']} sites", cell["formation"], "eV")
    show(f"Migration barrier, {cell['sites']} sites", cell["migration"], "eV")
show("Sum E_f + E_m, 256 sites", E_f + E_m, "eV")
show("Sum E_f + E_m", (E_f + E_m) * constants.e * constants.N_A / 1000, "kJ/mol", ".1f")
show("Share of E_m in the sum", 100 * E_m / (E_f + E_m), "percent", ".1f")
show("Negative saddle curvatures", np.sum(saddle_modes < -1e-3), "", "d")
show("Relaxed jump length, 108 sites", jump_length, "angstrom")
show("Mean cosine of successive jumps, 1000 sites", mean_cosine)
show("Correlation factor, 1000 sites", f10)
show("Correlation factor, extrapolated", f)
show("Attempt frequency", frequency / 1e12, "THz", ".3f")
show("Numerical slope, equilibrium vacancies, near 1000 K", Q_equilibrium, "eV")
show("Numerical slope, frozen vacancies, near 1000 K", Q_frozen, "eV")
for T in (T_HOT, T_COLD):
    name = f"at {T:.0f} K"
    show("kT " + name, K_B * T, "eV", ".5f")
    show("Equilibrium vacancy fraction " + name, concentration(T), "", ".3e")
    show("Exchange rate w " + name, rate(T), "1/s", ".3e")
    show("Integrated rate / harmonic rate " + name, integrated_rate(T) / rate(T))
    show("Equilibrium D " + name, diffusion_coefficient(T, concentration(T)),
         "angstrom^2/s", ".3e")
D_hot = diffusion_coefficient(T_HOT, concentration(T_HOT))
D_cold = diffusion_coefficient(T_COLD, concentration(T_COLD))
D_quenched = diffusion_coefficient(T_COLD, concentration(T_HOT))
show("Equilibrium D at 1000 K", D_hot * constants.angstrom ** 2, "m^2/s", ".3e")
show("D at 600 K with vacancies frozen from 1000 K", D_quenched, "angstrom^2/s", ".3e")
show("Equilibrium D ratio, 1000 K to 600 K", D_hot / D_cold, "", ".3e")
show("Frozen-vacancy D ratio, 1000 K to 600 K", D_hot / D_quenched, "", ".3e")
show("Overestimate at 600 K from using E_m alone", D_quenched / D_cold, "", ".3e")
print("every check passed")
```

It prints:

```
Morse well depth: 0.25 eV
Morse range parameter: 1.50 1/angstrom
Morse pair minimum: 2.70 angstrom
Potential cutoff: 5.00 angstrom
Atomic mass: 60.0 u
Formation entropy: 1.0 k
Neighbour distance: 2.6033 angstrom
Bulk energy per atom: -1.2661 eV
Unrelaxed formation energy: 1.2661 eV
Formation energy, 108 sites: 1.2283 eV
Migration barrier, 108 sites: 0.4919 eV
Formation energy, 256 sites: 1.2273 eV
Migration barrier, 256 sites: 0.4931 eV
Sum E_f + E_m, 256 sites: 1.7204 eV
Sum E_f + E_m: 166.0 kJ/mol
Share of E_m in the sum: 28.7 percent
Negative saddle curvatures: 1
Relaxed jump length, 108 sites: 2.5367 angstrom
Mean cosine of successive jumps, 1000 sites: -0.1220
Correlation factor, 1000 sites: 0.7825
Correlation factor, extrapolated: 0.7814
Attempt frequency: 2.419 THz
Numerical slope, equilibrium vacancies, near 1000 K: 1.7140 eV
Numerical slope, frozen vacancies, near 1000 K: 0.4867 eV
kT at 1000 K: 0.08617 eV
Equilibrium vacancy fraction at 1000 K: 1.774e-06
Exchange rate w at 1000 K: 7.913e+09 1/s
Integrated rate / harmonic rate at 1000 K: 0.9446
Equilibrium D at 1000 K: 1.487e+05 angstrom^2/s
kT at 600 K: 0.05170 eV
Equilibrium vacancy fraction at 600 K: 1.334e-10
Exchange rate w at 600 K: 1.744e+08 1/s
Integrated rate / harmonic rate at 600 K: 0.9705
Equilibrium D at 600 K: 2.465e-01 angstrom^2/s
Equilibrium D at 1000 K: 1.487e-15 m^2/s
D at 600 K with vacancies frozen from 1000 K: 3.276e+03 angstrom^2/s
Equilibrium D ratio, 1000 K to 600 K: 6.032e+05
Frozen-vacancy D ratio, 1000 K to 600 K: 4.538e+01
Overestimate at 600 K from using E_m alone: 1.329e+04
every check passed
```
